**Zeldovich factor of a film-spanning cylindrical nucleus**

For a reversed cylinder of \(n\) cells that spans a ferroelectric film, the program tests \(Z=\sqrt{W^*/(4\pi kT)}/n^*\), where \(W^*\) is the barrier, \(n^*\) the critical cell number and \(kT\) the thermal energy. It asserts that numerical maximization and differentiation of the geometric energy reproduce the closed forms, that a square outline obeys the same law, and that a sphere has \(3\pi\) in place of \(4\pi\). It also asserts that quadrature over the barrier top and the discrete rate equations, solved by cells and by columns with attachment rates proportional to the perimeter and detachment rates set by detailed balance, give the same factor. A further assertion shows that a constant defect energy leaves \(Z\) unchanged. For a 5 nm film with rough hafnia-like parameters at 0.5 MV/cm, the output gives \(W^*=1.10\) eV, \(n^*=70.7\) and \(Z=0.0261\) per cell, or 0.261 per column. The output also sizes neglected effects: with the same rate law, outlines on a square lattice lower the rate by 4.4 decades. If the electrode charges stayed as they were before reversal, the depolarization energy of the end charges would outweigh the driving energy.

## Verification by program

```python
# Result under test: for a cylindrical reversed domain spanning a film,
#   Z = sqrt(W_c / (4 pi kT)) / n_c,
# where Z = sqrt(-W''(n_c) / (2 pi kT)) is the Zeldovich factor per cell,
# W(n) the energy of a nucleus of n cells, W_c its maximum, n_c its position.
# The energy is side-wall area times wall energy minus 2 P E times volume.
# Internal units are SI; energies passed to the rate equations are in kT.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

pi = np.pi
polarization = 0.20          # C/m2
field = 0.5e8                # V/m
wall_energy = 0.015          # J/m2
thickness = 5e-9             # m
cell_edge = 0.5e-9           # m
permittivity = 30.0          # relative
temperature = 300.0          # K
attachment_rate = 1e12       # 1/s, at the critical nucleus
hot_temperature = 358.0      # K
defect_energy = 0.3 * const.e
capacitor_side = 100e-9      # m

kT = const.k * temperature
cell_volume = cell_edge**3
cells_per_column = thickness / cell_edge
drive = 2 * polarization * field


def cylinder_energy(n):
    radius = np.sqrt(n * cell_volume / (pi * thickness))
    return (2 * pi * radius * thickness * wall_energy
            - drive * pi * radius**2 * thickness)


def square_energy(n):
    side = np.sqrt(n * cell_volume / thickness)
    return 4 * side * thickness * wall_energy - drive * side**2 * thickness


def sphere_energy(n):
    radius = (3 * n * cell_volume / (4 * pi))**(1 / 3)
    return 4 * pi * radius**2 * wall_energy - drive * n * cell_volume


def saddle(energy):
    """Position, height and Zeldovich factor from numerical calculus."""
    found = minimize_scalar(lambda n: -energy(n) / kT, bounds=(0.1, 1000),
                            method="bounded", options={"xatol": 1e-8})
    n = found.x
    h = 1e-3 * n
    second = (energy(n + h) - 2 * energy(n) + energy(n - h)) / h**2
    return n, energy(n), np.sqrt(-second / (2 * pi * kT))


# Closed forms for the cylinder
radius_c = wall_energy / drive
n_c = pi * wall_energy**2 * thickness / (drive**2 * cell_volume)
barrier = pi * wall_energy**2 * thickness / drive
G = barrier / kT
Z = np.sqrt(G / (4 * pi)) / n_c

n_num, barrier_num, Z_num = saddle(cylinder_energy)
assert abs(n_num / n_c - 1) < 1e-5
assert abs(barrier_num / barrier - 1) < 1e-9
assert abs(Z_num / Z - 1) < 1e-5

# Same law for a square outline, a different number for a sphere
n_sq, w_sq, Z_sq = saddle(square_energy)
assert abs(Z_sq * n_sq / np.sqrt(w_sq / (4 * pi * kT)) - 1) < 1e-5
n_sp, w_sp, Z_sp = saddle(sphere_energy)
sphere_number = w_sp / (kT * pi * (Z_sp * n_sp)**2)
assert abs(sphere_number - 3) < 1e-4


def saddle_width(thermal_energy, rate_power):
    """Integral over n of exp((W-W_c)/kT) / (n/n_c)**rate_power."""
    def integrand(u):
        weight = 2 * n_c * u**(1 - 2 * rate_power)
        excess = cylinder_energy(n_c * u**2) - barrier
        return weight * np.exp(excess / thermal_energy)
    return quad(integrand, 0, 6, points=[0.7, 1, 1.3],
                epsabs=1e-11, epsrel=1e-11, limit=200)[0]


width_constant = saddle_width(kT, 0.0)
width_perimeter = saddle_width(kT, 0.5)
assert abs(width_constant * Z - 1) < 1e-8
assert abs(width_perimeter * Z - 1) < 1e-8
# A barrier of only 2 kT exposes the end term
low_Z = np.sqrt(2 / (4 * pi)) / n_c
low_error = 1 / (saddle_width(barrier / 2, 0.5) * low_Z) - 1
assert 0.005 < low_error < 0.1


def steady_flux(energies, rates):
    """Steady flux per site from the discrete rate equations.
    Entry 0 is the smallest nucleus, held at equilibrium; the state
    after the last entry is emptied. Energies are in kT."""
    population = 1 / rates[-1]             # for unit flux
    for i in range(len(rates) - 2, -1, -1):
        detachment = rates[i] * np.exp(energies[i + 1] - energies[i])
        population = (1 + detachment * population) / rates[i]
    return np.exp(-energies[0]) / population


# Growth cell by cell
cells = np.arange(1, int(4 * n_c) + 1)
cell_energies = cylinder_energy(cells) / kT
cell_rates = np.sqrt(cells / n_c)          # in units of the critical rate
Z_cell_chain = steady_flux(cell_energies, cell_rates) * np.exp(G)
assert abs(Z_cell_chain / Z - 1) < 1e-6

# Growth by whole columns
N_c = n_c / cells_per_column
Z_column = cells_per_column * Z
columns = np.arange(1, int(4 * N_c) + 1)
column_energies = cylinder_energy(columns * cells_per_column) / kT
column_rates = np.sqrt(columns / N_c)
flux_smooth = steady_flux(column_energies, column_rates)
Z_column_chain = flux_smooth * np.exp(G)
assert abs(Z_column_chain / Z_column - 1) < 1e-6

# A constant defect energy lowers the barrier but leaves Z alone
shift = defect_energy / kT
defect_energies = cell_energies.copy()
defect_energies[1:] -= shift
Z_defect = steady_flux(defect_energies, cell_rates) * np.exp(G - shift)
assert abs(Z_defect / Z - 1) < 1e-5
Z_wrong = np.sqrt((G - shift) / (4 * pi)) / n_c
assert Z_wrong < 0.95 * Z_defect

# Lattice steps: compact outlines on a square lattice of columns.
# Edge energy is scaled so that the smooth square matches the cylinder.
perimeter = np.array([min(2 * (a + int(np.ceil(N / a)))
                          for a in range(1, N + 1)) for N in columns])
edge_energy = wall_energy * np.sqrt(pi) / 2 * cell_edge * thickness
column_gain = drive * cell_edge**2 * thickness
lattice_energies = (perimeter * edge_energy - columns * column_gain) / kT
lattice_barrier = lattice_energies.max()
lattice_N = columns[lattice_energies.argmax()]
flux_lattice = steady_flux(lattice_energies, column_rates)
lattice_decades = np.log10(flux_smooth / flux_lattice)
lattice_rate = column_rates[lattice_energies.argmax()]
Z_lattice = flux_lattice * np.exp(lattice_barrier) / lattice_rate

# Depolarization energy (ellipsoid) if the electrode charges stay frozen
# as they were before reversal, which leaves an end charge of 2P
aspect = thickness / (2 * radius_c)
depol = aspect / 2 * quad(
    lambda s: 1 / ((s + aspect**2)**1.5 * (s + 1)), 0, np.inf)[0]
root = np.sqrt(aspect**2 - 1)
assert abs(depol - (aspect / root * np.arccosh(aspect) - 1) / root**2) < 1e-7
depol_density = (depol * (2 * polarization)**2
                 / (2 * const.epsilon_0 * permittivity))

# Waiting times, wall-energy error and temperature of use
site_wait = 1 / (attachment_rate * Z_column * np.exp(-G))
sites = (capacitor_side / cell_edge)**2
G_hot = barrier / (const.k * hot_temperature)
Z_hot = np.sqrt(G_hot / (4 * pi)) / n_c
wall_shift = (1.1**2 - 1) * G

eV = const.e
print(f"polarization: {polarization * 100:.0f} uC/cm2")
print(f"field: {field / 1e8:.2f} MV/cm")
print(f"wall energy: {wall_energy * 1e3:.0f} mJ/m2")
print(f"film thickness: {thickness * 1e9:.1f} nm")
print(f"cell edge: {cell_edge * 1e9:.2f} nm")
print(f"cell volume: {cell_volume * 1e27:.3f} nm3")
print(f"relative permittivity: {permittivity:.0f}")
print(f"temperature: {temperature:.0f} K")
print(f"kT: {kT / eV:.5f} eV")
print(f"voltage across film: {field * thickness:.2f} V")
print(f"energy gain per cell g: {drive * cell_volume / eV:.5f} eV")
b = 2 * wall_energy * np.sqrt(pi * thickness * cell_volume)
print(f"wall coefficient b: {b / eV:.4f} eV")
print(f"critical radius: {radius_c * 1e9:.3f} nm")
print(f"critical cell number: {n_c:.2f}")
print(f"barrier: {barrier / eV:.4f} eV")
print(f"barrier / kT: {G:.2f}")
print(f"curvature -W'' at saddle: {barrier / (2 * n_c**2) / eV:.4e} eV")
print(f"Z per cell, formula: {Z:.5f}")
print(f"Z per cell, numerical curvature: {Z_num:.5f}")
print(f"Z per cell, discrete rate equations: {Z_cell_chain:.5f}")
print(f"saddle width 1/Z, constant attachment: {width_constant:.3f} cells")
print(f"saddle width 1/Z, perimeter attachment: {width_perimeter:.3f} cells")
print(f"formula error at barrier 2 kT: {100 * low_error:.2f} %")
print(f"cells per column: {cells_per_column:.0f}")
print(f"critical column number: {N_c:.3f}")
print(f"Z per column, formula: {Z_column:.4f}")
print(f"Z per column, discrete rate equations: {Z_column_chain:.4f}")
print(f"product Z times critical number: {Z * n_c:.4f}")
print(f"number multiplying pi for a sphere: {sphere_number:.4f}")
print(f"defect energy: {defect_energy / eV:.2f} eV")
print(f"Z per cell with defect, rate equations: {Z_defect:.5f}")
print(f"Z per cell if lowered barrier is misused: {Z_wrong:.5f}")
print(f"critical attachment rate: {attachment_rate:.1e} 1/s")
print(f"waiting time per column site: {site_wait:.2e} s")
print(f"capacitor side: {capacitor_side * 1e9:.0f} nm")
print(f"column sites in capacitor: {sites:.0f}")
print(f"waiting time for capacitor: {site_wait / sites:.2e} s")
print(f"lattice model, barrier: {lattice_barrier * kT / eV:.3f} eV")
print(f"lattice model, barrier / kT: {lattice_barrier:.2f}")
print(f"lattice model, columns at maximum: {lattice_N}")
print(f"lattice model, effective Z per column: {Z_lattice:.3f}")
print(f"lattice model, rate lower by: {lattice_decades:.2f} decades")
print(f"ellipsoid depolarization factor: {depol:.4f}")
print(f"frozen-charge depolarization / drive: {depol_density / drive:.2f}")
print(f"10% higher wall energy, barrier rise: {wall_shift:.2f} kT")
print(f"10% higher wall energy, rate lower by: "
      f"{wall_shift / np.log(10):.2f} decades in exponential")
print(f"temperature of use: {hot_temperature:.0f} K")
print(f"barrier / kT at temperature of use: {G_hot:.2f}")
print(f"Z per cell at temperature of use: {Z_hot:.5f}")
print(f"exponential factor gain at that temperature: {np.exp(G - G_hot):.3e}")
print("all assertions hold")
```

Output:

```
polarization: 20 uC/cm2
field: 0.50 MV/cm
wall energy: 15 mJ/m2
film thickness: 5.0 nm
cell edge: 0.50 nm
cell volume: 0.125 nm3
relative permittivity: 30
temperature: 300 K
kT: 0.02585 eV
voltage across film: 0.25 V
energy gain per cell g: 0.01560 eV
wall coefficient b: 0.2624 eV
critical radius: 0.750 nm
critical cell number: 70.69
barrier: 1.1030 eV
barrier / kT: 42.66
curvature -W'' at saddle: 1.1037e-04 eV
Z per cell, formula: 0.02607
Z per cell, numerical curvature: 0.02607
Z per cell, discrete rate equations: 0.02607
saddle width 1/Z, constant attachment: 38.362 cells
saddle width 1/Z, perimeter attachment: 38.362 cells
formula error at barrier 2 kT: 2.33 %
cells per column: 10
critical column number: 7.069
Z per column, formula: 0.2607
Z per column, discrete rate equations: 0.2607
product Z times critical number: 1.8426
number multiplying pi for a sphere: 3.0000
defect energy: 0.30 eV
Z per cell with defect, rate equations: 0.02607
Z per cell if lowered barrier is misused: 0.02224
critical attachment rate: 1.0e+12 1/s
waiting time per column site: 1.30e+07 s
capacitor side: 100 nm
column sites in capacitor: 40000
waiting time for capacitor: 3.24e+02 s
lattice model, barrier: 1.397 eV
lattice model, barrier / kT: 54.03
lattice model, columns at maximum: 7
lattice model, effective Z per column: 0.874
lattice model, rate lower by: 4.41 decades
ellipsoid depolarization factor: 0.0954
frozen-charge depolarization / drive: 1.44
10% higher wall energy, barrier rise: 8.96 kT
10% higher wall energy, rate lower by: 3.89 decades in exponential
temperature of use: 358 K
barrier / kT at temperature of use: 35.75
Z per cell at temperature of use: 0.02386
exponential factor gain at that temperature: 1.004e+03
all assertions hold
```
